\section{Elastic and inelastic current and the conservation condition}

\subsection{Premises and conventions}

A device with a finite number of orbitals is coupled to two noninteracting leads $\alpha=L,R$, each in equilibrium with occupation $f_\alpha(E)$. The interaction acts inside the device and conserves the electron number. The junction is in a steady state, and every device state is broadened, so that no undamped bound state contributes to the correlation functions. All energy integrals below are assumed to converge.

The current $I_\alpha$ is $e>0$ times the rate at which electrons pass from lead $\alpha$ into the device. Traces include spin. Functions of a time difference are transformed with $F(E)=\int dt\,e^{iEt/\hbar}F(t)$. The lead self-energies are
\begin{equation}
\Sigma_\alpha^<=i\Gamma_\alpha f_\alpha,\qquad
\Sigma_\alpha^>=-i\Gamma_\alpha(1-f_\alpha).
\label{eq:leads}
\end{equation}
With $\Sigma=\Sigma_L+\Sigma_R+\Sigma_{\rm int}$, the Dyson and Keldysh equations read
\begin{equation}
G^r=(E-h-\Sigma^r)^{-1},\qquad G^a=(G^r)^\dagger,\qquad
G^{\lessgtr}=G^r\Sigma^{\lessgtr}G^a ,
\label{eq:keldysh}
\end{equation}
where $h$ is Hermitian. Both $G$ and $\Sigma$ obey $X^>-X^<=X^r-X^a$. The Meir--Wingreen formula gives the current under these premises:
\begin{equation}
I_\alpha=\frac{e}{h_{\rm P}}\int dE\,
{\rm Tr}\left[\Sigma_\alpha^<G^>-\Sigma_\alpha^>G^<\right],
\label{eq:mw}
\end{equation}
with $h_{\rm P}=2\pi\hbar$.

\subsection{Decomposition of the current}

Insert the Keldysh equation into (\ref{eq:mw}) for $\alpha=L$ and separate the three parts of $\Sigma^{\lessgtr}$.

The part from $\Sigma_L$ vanishes, because both terms equal $f_L(1-f_L){\rm Tr}[\Gamma_LG^r\Gamma_LG^a]$ and enter with opposite signs. The part from $\Sigma_R$ has the weight
\begin{equation}
f_L(1-f_R)-(1-f_L)f_R=f_L-f_R .
\end{equation}
The part from $\Sigma_{\rm int}$ is kept as it stands. Hence
\begin{align}
I_L={}&\frac{e}{h_{\rm P}}\int dE\,
{\rm Tr}[\Gamma_LG^r\Gamma_RG^a](f_L-f_R)\nonumber\\
&+\frac{e}{h_{\rm P}}\int dE\,
{\rm Tr}\left[\Sigma_L^<G^r\Sigma_{\rm int}^>G^a
-\Sigma_L^>G^r\Sigma_{\rm int}^<G^a\right].
\label{eq:split}
\end{align}
The first line is called the elastic part and the second the inelastic part. $I_R$ follows by exchanging $L$ and $R$. Its elastic part contains ${\rm Tr}[\Gamma_RG^r\Gamma_LG^a]$, which can differ from the trace in (\ref{eq:split}), as the model below shows. The sum $I_L+I_R$ is therefore formed from the total currents.

\subsection{The conservation condition}

For the total self-energy the integrand of (\ref{eq:mw}) vanishes at each energy. To see this, write
\begin{equation}
{\rm Tr}[\Sigma^<G^>-\Sigma^>G^<]
={\rm Tr}[\Sigma^<(G^>-G^<)]-{\rm Tr}[(\Sigma^>-\Sigma^<)G^<].
\end{equation}
The first term is ${\rm Tr}[\Sigma^<(G^r-G^a)]$. For the second, (\ref{eq:keldysh}) gives
$\Sigma^>-\Sigma^<=\Sigma^r-\Sigma^a=(G^a)^{-1}-(G^r)^{-1}$, so that
\begin{equation}
{\rm Tr}\left[\{(G^a)^{-1}-(G^r)^{-1}\}G^r\Sigma^<G^a\right]
={\rm Tr}[G^r\Sigma^<]-{\rm Tr}[\Sigma^<G^a].
\end{equation}
The two terms are equal and their difference is zero. Adding (\ref{eq:mw}) for both leads and using $\Sigma_L+\Sigma_R=\Sigma-\Sigma_{\rm int}$ gives
\begin{equation}
I_L+I_R=-\frac{e}{h_{\rm P}}\int dE\,
{\rm Tr}\left[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<\right].
\label{eq:sum}
\end{equation}
Thus $I_L+I_R=0$ if and only if
\begin{equation}
\int dE\,{\rm Tr}\left[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<\right]=0 .
\label{eq:cond}
\end{equation}

\subsection{Self-consistent $\Phi$-derivable approximations}

Let $z$ be a time on the Keldysh contour, and let $\Sigma_{\rm int}$ follow from a functional $\Phi[G]$ through
\begin{equation}
\delta\Phi=\int dz\,dz'\,{\rm Tr}[\Sigma_{\rm int}(z,z')\,\delta G(z',z)] .
\label{eq:phi}
\end{equation}
Suppose that $\Phi$ is unchanged by
$G(z',z)\to e^{i\Lambda(z')}G(z',z)e^{-i\Lambda(z)}$ for any real $\Lambda(z)$. To first order, $\delta G(z',z)=i[\Lambda(z')-\Lambda(z)]G(z',z)$. Setting $\delta\Phi=0$, exchanging the names $z,z'$ in the term with $\Lambda(z')$, and using that $\Lambda(z)$ is arbitrary, one finds
\begin{equation}
\int dz'\,{\rm Tr}[\Sigma_{\rm int}(z,z')G(z',z)
-G(z,z')\Sigma_{\rm int}(z',z)]=0 .
\label{eq:ward}
\end{equation}
The time-local part of $\Sigma_{\rm int}$ cancels by cyclicity of the trace. Place $z$ at time $t$ on the forward branch. For $t'>t$ the two branches cancel. For $t'<t$ the first product gives $\Sigma_{\rm int}^>G^<-\Sigma_{\rm int}^<G^>$, and the second is treated in the same way. With
\begin{equation}
F(s)={\rm Tr}[\Sigma_{\rm int}^>(s)G^<(-s)-\Sigma_{\rm int}^<(s)G^>(-s)]
\end{equation}
the steady-state form of (\ref{eq:ward}) is $\int_0^\infty ds\,[F(s)+F(-s)]=0$. This is $\int_{-\infty}^{\infty}F(s)\,ds=0$, which is (\ref{eq:cond}) after Fourier transformation.

It remains to identify the functionals. Let $1,2$ stand for site, spin and contour time, let the interaction $v$ couple densities, and set $P(1,2)=-iG(1,2)G(2,1)$. For $GW$, apart from the Hartree term,
\begin{equation}
\Phi_{GW}=-\frac12\sum_{n\ge1}\frac1n\,{\rm tr}\,(vP)^n,\qquad
W=v+vPW .
\label{eq:gw}
\end{equation}
Its variation is $-\frac12{\rm tr}(W\,\delta P)$. The two factors $G$ in $P$ contribute equally because $W(1,2)=W(2,1)$, and comparison with (\ref{eq:phi}) gives $\Sigma_{\rm int}(1,2)=iG(1,2)W(1,2)$. The phases cancel in $P$, so $\Phi_{GW}$ is invariant.

The self-consistent Born approximation (SCBA), with a phonon propagator $D$ coupled to densities, has $\Phi=\frac i2\int G(1,2)G(2,1)D(1,2)$ and $\Sigma_{\rm int}=iGD$. Second Born keeps the closed skeleton diagrams up to second order in $v$. In each of these diagrams one line $G$ enters and one leaves every density vertex, so the phases cancel again. Condition (\ref{eq:cond}) therefore holds in all three schemes, provided that the $G$ inside $\Sigma_{\rm int}[G]$ is the $G$ that solves (\ref{eq:keldysh}).

A one-shot scheme uses $\Sigma_{\rm int}[G_0]$. The argument then yields (\ref{eq:cond}) with $G_0$ in place of $G$, whereas (\ref{eq:sum}) contains the dressed $G$. The condition is no longer guaranteed, and the following junction violates it.

\subsection{Two-site Hubbard junction: $G_0W_0$ versus $GW$}

Site 1 couples to $L$ and site 2 to $R$, with energy-independent widths. The assumed model parameters are the hopping $\tau=1$ meV, $\Gamma_L=6$ meV, $\Gamma_R=2$ meV and the on-site repulsion $U=3$ meV. The bias is taken so large that $f_L=1$ and $f_R=0$ at every energy. In each scheme the site energies are set so that site energy plus Hartree potential is zero.

From here on energies are in units of $\tau$ and times in units of $\hbar/\tau$, with $a=\Gamma_L/\tau$, $b=\Gamma_R/\tau$ and $u=U/\tau$. The orbital phase on site 2 is chosen such that $h_{12}=-i$ and $h_{21}=i$. Per spin, $G_0^r(t)=-i\theta(t)R(t)$ with
\begin{equation}
R(t)=e^{-At},\qquad A=\begin{pmatrix}a/2&1\\-1&b/2\end{pmatrix}.
\end{equation}
The chosen widths satisfy $a-b=4$, so $A-(a+b)/4$ squares to zero and
\begin{equation}
R(t)=e^{-(a+b)t/4}\begin{pmatrix}1-t&-t\\t&1+t\end{pmatrix}.
\end{equation}
Since $\Sigma_L^<(t)$ is $i\Gamma_L\delta(t)$ and $\Sigma_R^<=0$, the Keldysh equation gives, for $t>0$,
\begin{equation}
G_0^<(t)=iN(t),\quad G_0^>(t)=-iH(t),\quad N=R\rho,\quad H=R(1-\rho).
\end{equation}
Here $\rho$ solves $A\rho+\rho A^T={\rm diag}(a,0)$, with the solution
\begin{equation}
\rho_{12}=\rho_{21}=\frac{2ab}{(a+b)(ab+4)},\quad
\rho_{11}=1-\frac{2\rho_{12}}{a},\quad \rho_{22}=\frac{2\rho_{12}}{b}.
\end{equation}

All these matrices are real. With $G^{\lessgtr}_{ji}(-t)=-[G^{\lessgtr}_{ij}(t)]^*$ one obtains $P^>_{ij}(t)=P^<_{ij}(t)=-iN_{ij}H_{ij}$ for $t>0$, so $P^r=0$ and $W^r=v$. The Hubbard $v$ connects opposite spins, hence the same-spin part of $W^{\lessgtr}=W^rP^{\lessgtr}W^a$ is $u^2P^{\lessgtr}$. The full $G_0W_0$ self-energy is then, for $t>0$,
\begin{equation}
\Sigma^<_{ij}=iS^<_{ij},\quad \Sigma^>_{ij}=-iS^>_{ij},\quad
S^<_{ij}=u^2N_{ij}^2H_{ij},\quad S^>_{ij}=u^2H_{ij}^2N_{ij}.
\end{equation}
Define $\hat S^{\lessgtr}(E)=\int_0^\infty dt\,e^{iEt}S^{\lessgtr}(t)$ and
\begin{equation}
K=(A-iE+\hat S^<+\hat S^>)^{-1},\qquad
Q^{\lessgtr}=\hat S^{\lessgtr}+(\hat S^{\lessgtr})^\dagger .
\end{equation}
The dressed function is $G^r=-iK$, and $\Sigma_{\rm int}^<(E)=iQ^<$, $\Sigma_{\rm int}^>(E)=-iQ^>$. With the factor 2 for spin, (\ref{eq:split}) and its counterpart for $R$ become
\begin{align}
I_L&=\frac{2e\tau}{\hbar}\int\frac{dE}{2\pi}
\left[ab|K_{12}|^2+a(KQ^>K^\dagger)_{11}\right],\\
I_R&=-\frac{2e\tau}{\hbar}\int\frac{dE}{2\pi}
\left[ab|K_{21}|^2+b(KQ^<K^\dagger)_{22}\right].
\end{align}
Evaluating these integrals for $G_0W_0$ gives

\begin{center}
\begin{tabular}{lcc}
\hline
$G_0W_0$ current (nA) & $I_L$ & $I_R$\\
\hline
Elastic & $131.8$ & $-136.9$\\
Inelastic & $37.06$ & $-34.43$\\
Total & $168.9$ & $-171.3$\\
\hline
\end{tabular}
\end{center}

The sum is $I_L+I_R=-2.38$ nA, whose magnitude is $1.4$ percent of $I_L$. The right-hand side of (\ref{eq:sum}), evaluated separately, gives $-2.38$ nA.

The origin of the imbalance is visible in time. The dressed functions $G^<(t)=iN'(t)$ and $G^>(t)=-iH'(t)$, $t>0$, are real in the same sense, because all kernels in their equations are real. Per spin, the collision integral is
\begin{equation}
\int\frac{dE}{2\pi}{\rm Tr}[\Sigma_{\rm int}^<G^>-\Sigma_{\rm int}^>G^<]
=2u^2\sum_{ij}\int_0^\infty dt\,N_{ij}H_{ij}
\left(N_{ij}H'_{ij}-H_{ij}N'_{ij}\right).
\end{equation}
In $G_0W_0$ the bracket compares bare with dressed functions. Iterating to self-consistent $GW$ from $G_0$ keeps the functions real, so $P^r=0$ at each step. At a converged solution $N$ and $H$ are replaced by $N'$ and $H'$, and the bracket becomes $N'_{ij}H'_{ij}-H'_{ij}N'_{ij}=0$ at each time. Self-consistent $GW$ therefore gives $I_L+I_R=0$ for this junction, while $G_0W_0$ gives the nonzero sum above.